# Mean-square interface slope and its divergence for exponential height correlation

## What dimensions and scaling fix

Let the interface between a semiconductor and its oxide be the surface $z=h(\mathbf r)$, where $\mathbf r=(x,y)$ lies in the mean plane. The height $h$ is a random function with zero mean, whose statistics are the same at every point and in every direction of the plane. Its correlation function is

$$C(r)=\langle h(\mathbf r_0)\,h(\mathbf r_0+\mathbf r)\rangle=\Delta^2 f(r/\Lambda),\qquad f(0)=1 ,$$

with rms height $\Delta$ and correlation length $\Lambda$.

Slope is a dimensionless number, and multiplying $h$ by a factor multiplies the mean-square slope by the square of that factor. If features finer than about $1/Q$ are removed, the answer must therefore have the form

$$\langle|\nabla h|^2\rangle_Q=\frac{\Delta^2}{\Lambda^2}\,F(Q\Lambda).$$

If $F$ has a finite limit at large argument, the rms slope tends to a pure number times $\Delta/\Lambda$.

For the exponential correlation $C=\Delta^2e^{-r/\Lambda}$ the argument goes further. At short distance $C\approx\Delta^2-(\Delta^2/\Lambda)\,r$. The constant $\Delta^2$ cancels from height differences, so fine-scale roughness knows $\Delta$ and $\Lambda$ through the one combination $\Delta^2/\Lambda$, which is a length. If fine scales dominate the slope, the dimensionless combination available is $\Delta^2Q/\Lambda$. The mean-square slope is quadratic in $h$, and so is this combination, so the one must be proportional to the other. The mean-square slope must then grow linearly with $Q$. Whether fine scales do dominate, and with what coefficient, has to be derived.

## First derivation: adding up waves

Define the height spectrum, in units of length to the fourth power, by

$$S(q)=\int d^2r\,C(r)\,e^{-i\mathbf q\cdot\mathbf r},\qquad C(r)=\int\frac{d^2q}{(2\pi)^2}\,S(q)\,e^{i\mathbf q\cdot\mathbf r}.$$

Take a periodic patch of area $A$, much wider than $\Lambda$, and write

$$h(\mathbf r)=\frac1A\sum_{\mathbf q}h_{\mathbf q}e^{i\mathbf q\cdot\mathbf r},\qquad h_{\mathbf q}=\int_A d^2r\,h(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}.$$

In the average of two amplitudes, set $\mathbf r=\mathbf r'+\mathbf s$:

$$\langle h_{\mathbf q}h^*_{\mathbf q'}\rangle=\int d^2s\,C(s)e^{-i\mathbf q\cdot\mathbf s}\int_A d^2r'\,e^{-i(\mathbf q-\mathbf q')\cdot\mathbf r'}=A\,S(q)\,\delta_{\mathbf q\mathbf q'}.$$

Different waves are uncorrelated because the statistics do not depend on position. Setting $\mathbf q'=\mathbf q$ also shows that $S(q)\ge0$.

Now keep the waves with $q<Q$. This sum can be differentiated term by term, and each gradient brings down $i\mathbf q$. Hence

$$\langle|\nabla h|^2\rangle_Q=\frac1{A^2}\sum_{q<Q}q^2A\,S(q)\;\to\;\int_{q<Q}\frac{d^2q}{(2\pi)^2}\,q^2S(q)=\frac1{2\pi}\int_0^Q q^3S(q)\,dq .$$

The arrow replaces $A^{-1}\sum_{\mathbf q}$ by $\int d^2q/(2\pi)^2$ for a large patch. One power of $q$ comes from the area element and two come from the gradient.

If $S\propto q^{-p}$ at large $q$, the integrand behaves as $q^{3-p}$, and the slope is finite for $p>4$. The height variance has the integrand $qS\propto q^{1-p}$ and needs $p>2$. A surface with $2<p\le4$ has a finite rms height and an infinite rms slope.

**The exponential spectrum.** Put $\kappa=1/\Lambda$ and do the radial integral first:

$$S(q)=\Delta^2\int_0^{2\pi}d\theta\int_0^\infty r\,e^{-r(\kappa+iq\cos\theta)}dr=\Delta^2\int_0^{2\pi}\frac{d\theta}{(\kappa+iq\cos\theta)^2}.$$

The angular integral is $-dI/d\kappa$, where $I=\int_0^{2\pi}d\theta/(\kappa+iq\cos\theta)$. The imaginary part of $I$ vanishes, since $\cos\theta$ changes sign under $\theta\to\pi-\theta$. In the real part, the four quadrants contribute equally, and $t=\tan\theta$ gives

$$I=\int_0^{2\pi}\frac{\kappa\,d\theta}{\kappa^2+q^2\cos^2\theta}=4\int_0^\infty\frac{\kappa\,dt}{\kappa^2t^2+\kappa^2+q^2}=\frac{2\pi}{\sqrt{\kappa^2+q^2}}.$$

Therefore

$$S(q)=\frac{2\pi\Delta^2\kappa}{(\kappa^2+q^2)^{3/2}}=\frac{2\pi\Delta^2\Lambda^2}{(1+q^2\Lambda^2)^{3/2}}.$$

The tail has $p=3$. The heights have finite variance, but $q^3S$ tends to a constant, so each equal interval of $q$ eventually adds the same amount to the mean-square slope.

**The cutoff integral.** With $x=q\Lambda$, $X=Q\Lambda$ and then $u=1+x^2$, for which $x^3dx=\tfrac12(u-1)du$,

$$\langle|\nabla h|^2\rangle_Q=\frac{\Delta^2}{\Lambda^2}\int_0^X\frac{x^3dx}{(1+x^2)^{3/2}}=\frac{\Delta^2}{2\Lambda^2}\int_1^{1+X^2}\left(u^{-1/2}-u^{-3/2}\right)du,$$

$$\boxed{\langle|\nabla h|^2\rangle_Q=\frac{\Delta^2}{\Lambda^2}\left[\sqrt{1+X^2}+\frac1{\sqrt{1+X^2}}-2\right]}$$

For $X\ll1$ the bracket is $X^4/4$: few waves are kept, and they are long. For $X\gg1$ it is $X-2+3/(2X)+\dots$, so the leading term is $\Delta^2Q/\Lambda$, as the scaling argument required. The divergence is linear.

The height variance carried by the discarded waves is

$$\frac1{2\pi}\int_Q^\infty qS\,dq=\Delta^2\int_X^\infty\frac{x\,dx}{(1+x^2)^{3/2}}=\frac{\Delta^2}{\sqrt{1+X^2}} .$$

It vanishes as $Q$ grows. Waves that hardly change the height can thus dominate the slope.

**A smooth contrast.** For $C=\Delta^2e^{-r^2/\Lambda^2}$ the Gaussian integrals along $x$ and $y$ give $S=\pi\Delta^2\Lambda^2e^{-q^2\Lambda^2/4}$. With $v=q^2\Lambda^2/4$, so that $q^3dq=8v\,dv/\Lambda^4$,

$$\langle|\nabla h|^2\rangle_Q=\frac{4\Delta^2}{\Lambda^2}\int_0^{X^2/4}v\,e^{-v}dv=\frac{4\Delta^2}{\Lambda^2}\left[1-\left(1+\frac{X^2}4\right)e^{-X^2/4}\right]\to\frac{4\Delta^2}{\Lambda^2}.$$

## Second derivation: comparing neighbouring heights

The slope can also be approached without waves. Take two points a distance $a$ apart along $x$. Expanding the square and using $\langle h^2\rangle=C(0)$ at both points,

$$D(a)=\langle[h(\mathbf r+a\hat{\mathbf x})-h(\mathbf r)]^2\rangle=2[C(0)-C(a)].$$

The mean-square slope seen with step $a$ is $D(a)/a^2$. Isotropy gives the same value along $y$, so the sum over both axes is $2D(a)/a^2$.

If $C$ is twice differentiable at the origin, isotropy makes its first derivative vanish there. Then $C(a)=C(0)+\tfrac12C''(0)a^2+\dots$, and

$$\langle|\nabla h|^2\rangle=\lim_{a\to0}\frac{2D(a)}{a^2}=-2C''(0)=-\nabla^2C(0).$$

The Gaussian has $C''(0)=-2\Delta^2/\Lambda^2$, which returns $4\Delta^2/\Lambda^2$.

The exponential has a cusp instead of a rounded top, and

$$\frac{2D(a)}{a^2}=\frac{4\Delta^2}{a^2}\left(1-e^{-a/\Lambda}\right)=\frac{4\Delta^2}{\Lambda a}\left(1-\frac a{2\Lambda}+\dots\right)\to\infty .$$

The mean-square height difference falls as $a$, just as the mean-square displacement of a random walk is proportional to the number of steps, whereas a surface with a finite slope needs it to fall as $a^2$. The long-distance form of $C$ plays no part here. Any correlation with a linear cusp at the origin gives a divergence of this kind.

**Why both routes give the same quantity.** Insert the Fourier form of $C$ into $D$ and use $2(1-\cos y)=4\sin^2(y/2)$:

$$\frac{D(a)}{a^2}=\int\frac{d^2q}{(2\pi)^2}\,q_x^2S(q)\left[\frac{\sin(q_xa/2)}{q_xa/2}\right]^2.$$

The square bracket never exceeds 1 in magnitude, so $D/a^2$ is at most $\int q_x^2S\,d^2q/(2\pi)^2$. Since $S\ge0$, it is also at least the contribution of any disc $q<Q$. On that disc the bracket tends uniformly to 1 as $a\to0$, so the limit is no smaller than the disc integral of $q_x^2S$. As $Q$ may be chosen as large as one likes, the two bounds meet. The limit equals the full integral, whether finite or infinite. Adding the $y$ axis turns $q_x^2$ into $q^2$.

## What each derivation assumes

Both use zero mean and statistics independent of position and direction. Neither needs Gaussian height statistics.

The wave derivation assumes a known spectrum and a sharp circular cutoff. It describes a smoothed surface that has a true gradient everywhere. The difference derivation assumes a known correlation at short distance and leaves the surface unsmoothed, but replaces the gradient by a finite step. When the slope is finite, the distinction disappears in the limit. For the exponential correlation, the distinction survives in the coefficient of the divergence: with $Q=\pi/a$, the disc gives $\pi\Delta^2/(\Lambda a)$ and the differences give $4\Delta^2/(\Lambda a)$.

A third rule suits line profiles. Setting $y=0$ in $C$ gives the profile spectrum $\Delta^2\int e^{-|x|/\Lambda}e^{-iq_xx}dx=2\Delta^2\Lambda/(1+q_x^2\Lambda^2)$. Keeping $|q_x|<Q$ gives, per axis,

$$\int_{-Q}^{Q}\frac{dq_x}{2\pi}\frac{2\Delta^2\Lambda q_x^2}{1+q_x^2\Lambda^2}=\frac{2\Delta^2}{\pi\Lambda^2}(X-\arctan X).$$

Twice this, at $Q=\pi/a$, has the leading term $4\Delta^2/(\Lambda a)$, the same as for differences. A slope quoted for an exponential correlation therefore needs both its cutoff length and its cutoff rule.

## Example: a silicon inversion layer

For a Si(001)/SiO$_2$ interface, take the rough typical values $\Delta=0.2$ nm and $\Lambda=2$ nm. Device fits often write the correlation as $e^{-\sqrt2\,r/\Lambda}$; a $\Lambda$ quoted in that convention must be divided by $\sqrt2$ before use here, and $\Lambda=2$ nm read that way would turn the 0.1445 below into 0.194. The silicon lattice parameter, $a_0=0.5431$ nm, gives a surface site spacing $a=a_0/\sqrt2=0.3840$ nm. Then $Q=\pi/a=8.181\ \mathrm{nm^{-1}}$, $X=16.36$, and

$$\langle|\nabla h|^2\rangle_Q=0.0100\times(16.39+0.06-2)=0.1445 .$$

The rms slope is 0.38, the tangent of about $21^\circ$. The inputs support only one significant figure; further digits here and below serve to compare formulas. The leading term alone gives 0.164. The discarded waves hold 6.1% of the height variance.

With $\Delta$ and $\Lambda$ fixed, the cutoff $\pi/\ell$ gives:

| $\ell$ (nm) | Exponential | Gaussian |
|---|---|---|
| 1.536 | 0.0245 | 0.0368 |
| 0.768 | 0.0636 | 0.0400 |
| 0.384 | 0.1445 | 0.0400 |
| 0.192 | 0.3077 | 0.0400 |
| 0.0384 | 1.6162 | 0.0400 |

The last two rows lie below the site spacing and show the mathematics, not a possible interface. The Gaussian has settled, while the exponential keeps growing. In the first row the Gaussian slope is the larger: at equal $\Lambda$ its spectrum exceeds the exponential one at intermediate $q$. At $q\Lambda=2$, for instance, the two are $1.16\,\Delta^2\Lambda^2$ and $0.56\,\Delta^2\Lambda^2$.

At the site spacing, other rules change the 0.1445 of the disc. A square zone $|q_x|,|q_y|<\pi/a$, integrated numerically, gives 0.164. The line-profile rule and neighbour differences, each summed over both axes, both give about 0.19.

**Against a real interface.** The model lets $h$ vary continuously, whereas a crystal surface has atomic steps, here of height $b=a_0/4=0.1358$ nm. The model gives $D(a)=0.0140\ \mathrm{nm^2}=0.76\,b^2$. If neighbouring sites could differ by zero or one step, 76% of neighbouring pairs would have to straddle a step, leaving little room for flat terraces. Since $b^2/a^2=1/8$, a straddling fraction $f$ gives a neighbour slope $2fb^2/a^2=f/4$. A terraced surface with, say, $f=0.1$ would have 0.025 instead of 0.19. Such a surface also differs from the model at distances near $\Lambda$. Over five sites, or 1.92 nm, its mean-square height difference is at most $25fb^2=2.5\,b^2$, even if the steps bunch together, while the exponential form gives $2.7\,b^2$. For exactly these inputs its small slope is therefore not due to the short-distance form alone. The margin of this bound is thin: it disappears for $f>0.107$, or for $\Delta=0.19$ nm. Optimising over all rows of steps $0,\pm b$ gives a firmer statement: matching the exponential form at five, six and seven sites together needs $f\ge0.22$.

The extension of the exponential form down to atomic distance is still a weak assumption. The table shows what the choice of form can do at fixed $\Delta$ and $\Lambda$: at the site spacing the Gaussian gives 0.040 and the exponential 0.1445. Both numbers are for a continuous $h$, and the Gaussian form is no safer at atomic distance: a surface with steps of $0$ or $\pm b$ cannot reproduce it at these $\Delta$ and $\Lambda$. Rounding sampled surfaces with Gaussian height statistics to whole steps gives neighbour slopes of about 0.08 for the Gaussian correlation and 0.23 for the exponential.

**Finite tilt.** The area per unit projected area is $\langle\sqrt{1+|\nabla h|^2}\rangle$. Expanding the root gives an excess of $0.1445/2=7.2\%$. If the heights are also Gaussian, the two slope components are independent with equal variance, so $|\nabla h|^2$ is exponentially distributed. Numerical averaging of the full root then gives 6.8%.

**Consequence for scattering.** In the lowest-order model, where the scattering potential is linear in $h$, the rate samples $S(q)$ at the momentum transfers available to electrons. An elastic event within a circular valley has $q\le2k$. For a sheet density $n=10^{13}\ \mathrm{cm^{-2}}$ in the two lowest valleys, with two spins, $k_F=\sqrt{4\pi n/4}$ and $2k_F=1.12\ \mathrm{nm^{-1}}$. Waves below this carry 6% of the mean-square slope of 0.1445.

At 300 K, with parabolic bands, an in-plane mass of 0.19 electron masses, and with all electrons kept in the lowest subband of these two valleys, this density fixes the chemical potential at 0.061 eV above the subband bottom, from which energies are measured here. The occupation falls to 0.01 at 0.179 eV, where $2k=1.9\ \mathrm{nm^{-1}}$ and the share is 15%. In a real layer at this density only about two thirds of the electrons occupy that subband, which lowers the chemical potential to roughly 0.035 eV and $2k$ to about $1.75\ \mathrm{nm^{-1}}$, while nonparabolicity raises $2k$ by some 6%. The other four valleys have a heavy axis of about 0.92 electron masses. Placing their bottom at the same energy, which is generous to them, gives $2k=4.2\ \mathrm{nm^{-1}}$ along that axis. The disc of this radius carries 45% of the mean-square slope. Transfers within one such valley fill only an ellipse inside the disc, so their share is smaller.

These windows, which are for scattering within a valley, are finite, and raising $Q$ beyond them leaves $S(q)$ inside them unchanged. Scattering from a twofold to a fourfold valley is not covered: it needs about $0.85\times2\pi/a_0=9.8\ \mathrm{nm^{-1}}$, beyond the cutoff, where the continuum spectrum has no meaning. Within this model and for such transfers, the rate stays finite although the slope diverges. A scattering model that contains the full mean-square slope would inherit the cutoff.

Numerical values quoted here were computed with a short program.
